# Why Slow Noble-Gas Ions Can Eject Electrons from Metals: a program that tests the result

```python
"""
Result under test: a slow singly charged ion at distance s from the image
plane of a metal can eject an electron by Auger neutralisation only if
    I_eff = I - e^2/(4 s) > 2 phi,   with  E_max = I_eff - 2 phi.
I: ionisation energy of the free atom; phi: work function; e^2 is the Coulomb
constant in eV angstrom. Band energies are measured from the band bottom:
FERMI is the Fermi energy and BARRIER = FERMI + phi is the vacuum level.
The yield is the number of escaping electrons per neutralisation, for a
free-electron band, constant matrix element, isotropic directions and a
classical surface barrier. The image shift is the point-charge law at every s,
which is rough below about 1 angstrom, and the neutral atom's own interaction
with the surface is left out.
Energies are in eV and lengths in angstrom unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid

PHI, FERMI = 4.5, 7.0
BARRIER = FERMI + PHI
I_HIGH, I_LOW = 16.0, 10.0
MASS_U = 40.0
RATE0, DECAY = 5.0, 2.0            # hbar*rate at s = 0; inverse decay length
DISTANCE = 2.0
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
HBAR_EV = const.hbar / const.e


def released(ionisation, s):
    return ionisation - COULOMB / (4 * s)


# ---- Image energy from the induced surface charge (unit charges) ----
def induced_potential(s, depth):
    def ring(r):
        return -s * r / (r * r + s * s)**1.5 / np.sqrt(r * r + depth**2)
    return quad(ring, 0, np.inf)[0]


def attraction(s):
    def ring(theta):
        r = s * np.tan(theta)
        jacobian = s / np.cos(theta)**2
        return s * s * r / (r * r + s * s)**3 * jacobian
    return quad(ring, 0, np.pi / 2)[0]


for depth in (0.3, 1.0, 4.0):      # the metal interior must be field free
    total = induced_potential(DISTANCE, depth) + 1 / (DISTANCE + depth)
    assert abs(total) < 1e-6
work = COULOMB * quad(attraction, DISTANCE, np.inf)[0]
assert abs(work - COULOMB / (4 * DISTANCE)) < 1e-5

# ---- Golden-rule integrals over the two holes ----
NODES, WEIGHTS = np.polynomial.legendre.leggauss(100)
NODES, WEIGHTS = (NODES + 1) / 2, WEIGHTS / 2


def escape(energy):
    return 0.5 * (1 - np.sqrt(BARRIER / energy))


def pair_integral(i_eff, limit, factor=None):
    """Integrate over hole depths x1, x2 below FERMI with x1 + x2 < limit."""
    if limit <= 0:
        return 0.0
    top = min(FERMI, limit)
    x1 = top * NODES[:, None]
    upper = np.minimum(FERMI, limit - x1)
    x2 = upper * NODES[None, :]
    electron = BARRIER + i_eff - 2 * PHI - x1 - x2
    value = np.sqrt((FERMI - x1) * (FERMI - x2) * electron)
    if factor is not None:
        value = value * factor(electron)
    return float(np.sum(value * upper * top
                        * WEIGHTS[:, None] * WEIGHTS[None, :]))


def all_states(i_eff):
    return pair_integral(i_eff, i_eff - PHI)


def vacuum_fraction(i_eff):
    return pair_integral(i_eff, i_eff - 2 * PHI) / all_states(i_eff)


def electron_yield(i_eff):
    if i_eff <= 2 * PHI:
        return 0.0
    return pair_integral(i_eff, i_eff - 2 * PHI, escape) / all_states(i_eff)


def cubic_yield(i_eff):
    excess = i_eff - 2 * PHI
    return FERMI * excess**3 / (24 * np.sqrt(BARRIER) * all_states(i_eff))


# Escape probability by counting isotropic directions
cosines = np.linspace(-1, 1, 400001)
for energy in (12.5, 16.0):
    outward = (cosines > 0) & (energy * cosines**2 > BARRIER)
    assert abs(outward.mean() - escape(energy)) < 1e-4

# Threshold law against the full integral
near = 2 * PHI + 0.01
assert abs(electron_yield(near) / cubic_yield(near) - 1) < 0.01

# ---- Quantum decay of an ion that does not move ----
# Final states are a random sample with the excited electron below CUTOFF.
# A higher cutoff raises the small fractions found beyond the edge.
rng = np.random.default_rng(7)
COUNT, CUTOFF, WIDTH = 150000, 20.0, 0.05
hole1 = FERMI * rng.random(COUNT)**(2 / 3)
hole2 = FERMI * rng.random(COUNT)**(2 / 3)
span = CUTOFF**1.5 - FERMI**1.5
excited = (FERMI**1.5 + span * rng.random(COUNT))**(2 / 3)
final_energy = (BARRIER - hole1) + (BARRIER - hole2) + excited - BARRIER


def fixed_ion_decay(i_eff):
    """Return survival at one lifetime, vacuum fraction, part >1 eV past edge."""
    density = COUNT * 1.5**3 / (FERMI**3 * span) * all_states(i_eff)
    coupling = np.sqrt(WIDTH / (2 * np.pi * density))
    step = 0.08
    angle = coupling * np.sqrt(COUNT) * step
    phase = np.exp(-1j * (final_energy - i_eff) * step)
    ion, states = 1.0 + 0j, np.zeros(COUNT, complex)
    lifetime_steps = round(1 / (WIDTH * step))
    for n in range(1, 6 * lifetime_steps + 1):
        bright = states.sum() / np.sqrt(COUNT)
        new_bright = np.cos(angle) * bright - 1j * np.sin(angle) * ion
        ion = np.cos(angle) * ion - 1j * np.sin(angle) * bright
        states += (new_bright - bright) / np.sqrt(COUNT)
        states *= phase
        if n == lifetime_steps:
            survival = abs(ion)**2
    population = np.abs(states)**2
    decayed = population.sum()
    assert abs(decayed + abs(ion)**2 - 1) < 1e-8
    edge = BARRIER + max(i_eff - 2 * PHI, 0)
    free = population[excited > BARRIER].sum() / decayed
    beyond = population[excited > edge + 1].sum() / decayed
    return survival, free, beyond


high_eff, low_eff = released(I_HIGH, DISTANCE), released(I_LOW, DISTANCE)
survival, free_high, beyond_high = fixed_ion_decay(high_eff)
_, free_low, _ = fixed_ion_decay(low_eff)
# Tolerances cover level width, sampling of final states, cutoff and time step
assert abs(survival - np.exp(-1)) < 0.05
assert abs(free_high - vacuum_fraction(high_eff)) < 0.04
assert beyond_high < 0.03
assert I_LOW > 2 * PHI > low_eff and free_low < 0.03

# ---- Where an approaching ion is neutralised ----
grid = np.linspace(0.3, 15, 30001)


def hbar_speed(kinetic):
    speed = np.sqrt(2 * kinetic * const.e / (MASS_U * const.atomic_mass))
    return HBAR_EV * speed * 1e10


def neutralisation_density(incoming, attracted=True):
    kinetic = incoming + attracted * COULOMB / (4 * grid)
    rate = RATE0 * np.exp(-DECAY * grid) / hbar_speed(kinetic)
    running = cumulative_trapezoid(rate, grid, initial=0)
    return rate * np.exp(running - running[-1])


def distance_formula(incoming):
    return np.log(RATE0 / (DECAY * hbar_speed(incoming))) / DECAY


for incoming in (10.0, 100.0):
    peak = grid[np.argmax(neutralisation_density(incoming, False))]
    assert abs(peak - distance_formula(incoming)) < 0.003

coarse = np.linspace(0.3, 15, 600)


def mean_yield(ionisation, incoming):
    table = [electron_yield(released(ionisation, s)) for s in coarse]
    density = neutralisation_density(incoming)
    assert abs(trapezoid(density, grid) - 1) < 0.01
    return trapezoid(density * np.interp(grid, coarse, table), grid)


impacts = (0.0, 10.0, 100.0)
peaks = [grid[np.argmax(neutralisation_density(k))] for k in impacts]
yields_high = [mean_yield(I_HIGH, k) for k in impacts]
yields_low = [mean_yield(I_LOW, k) for k in impacts]
assert yields_high[0] > yields_high[1] > yields_high[2] > 0
assert yields_low[1] < 0.1 * yields_high[1]

# ---- Kinetic energy transfer: head-on collision, in atomic units ----
# An energy gain of phi is necessary for emission but not sufficient: this
# collision sends the electron into the metal, not out of it.
fermi_speed = np.sqrt(2 * FERMI / HARTREE)
threshold_speed = 0.5 * (np.sqrt(fermi_speed**2 + 2 * PHI / HARTREE)
                         - fermi_speed)
ion_mass = MASS_U * const.atomic_mass / const.m_e


def collision(_, y):
    force = np.exp(-(y[0] - y[1]))
    return [y[2], y[3], force, -force / ion_mass]


orbit = solve_ivp(collision, (0, 80),
                  [30, 0, -fermi_speed, threshold_speed],
                  method="DOP853", rtol=1e-10, atol=1e-12)
gain = 0.5 * (orbit.y[2, -1]**2 - fermi_speed**2) * HARTREE
assert orbit.success and abs(gain - PHI) < 0.005
kinetic_threshold = 0.5 * ion_mass * threshold_speed**2 * HARTREE

# ---- Numbers for the text ----
print(f"Work function: {PHI:.2f} eV; twice this: {2 * PHI:.2f} eV")
print(f"Fermi energy: {FERMI:.2f} eV; inner barrier: {BARRIER:.2f} eV")
print(f"Ion mass: {MASS_U:.1f} u")
print(f"Rate prefactor times hbar: {RATE0:.2f} eV")
print(f"Rate decay constant: {DECAY:.2f} per angstrom")
print(f"Coulomb constant e^2: {COULOMB:.4f} eV angstrom")
print(f"Image energy at {DISTANCE:.2f} angstrom: {work:.3f} eV")
for name, ionisation, free in (("High-I ion", I_HIGH, free_high),
                               ("Low-I ion", I_LOW, free_low)):
    i_eff = released(ionisation, DISTANCE)
    closing = COULOMB / (4 * (ionisation - 2 * PHI))
    print(f"{name}: free ionisation energy {ionisation:.2f} eV")
    print(f"  released energy at {DISTANCE:.2f} angstrom: {i_eff:.3f} eV")
    print(f"  released energy minus 2 phi: {i_eff - 2 * PHI:.3f} eV")
    print(f"  channel closes below (point image): {closing:.3f} angstrom")
    print(f"  fraction above vacuum, golden rule: "
          f"{vacuum_fraction(i_eff):.3f}")
    print(f"  fraction above vacuum, fixed-ion dynamics: {free:.3f}")
    print(f"  yield at this distance: {electron_yield(i_eff):.4f} "
          "electrons per ion")
print(f"Level width in fixed-ion dynamics: {WIDTH:.3f} eV")
print(f"Ion survival after one lifetime: {survival:.3f}")
print(f"Fraction from 1 eV beyond edge to cutoff, high-I: {beyond_high:.4f}")
for excess in (0.5, 1.0):
    i_eff = 2 * PHI + excess
    print(f"Excess {excess:.1f} eV: yield {electron_yield(i_eff):.3e}, "
          f"cubic law {cubic_yield(i_eff):.3e} electrons per ion")
for incoming in (10.0, 100.0):
    print(f"Constant-speed distance at {incoming:.0f} eV: "
          f"{distance_formula(incoming):.3f} angstrom")
for k, peak, high, low in zip(impacts, peaks, yields_high, yields_low):
    maximum = released(I_HIGH, peak) - 2 * PHI
    print(f"Incoming energy {k:.0f} eV, with image attraction:")
    print(f"  most probable distance: {peak:.3f} angstrom")
    print(f"  high-I maximum electron energy there: {maximum:.3f} eV")
    print(f"  mean yield, high-I: {high:.4f} electrons per ion")
    print(f"  mean yield, low-I: {low:.3e} electrons per ion")
print(f"Fermi speed: {fermi_speed:.4f} atomic units")
print(f"Ion speed for energy gain phi: {threshold_speed:.4f} atomic units")
print(f"Electron energy gain in collision: {gain:.3f} eV")
print(f"Ion energy for energy gain phi: {kinetic_threshold:.0f} eV")
print("every check passed")
```

Output:

```
Work function: 4.50 eV; twice this: 9.00 eV
Fermi energy: 7.00 eV; inner barrier: 11.50 eV
Ion mass: 40.0 u
Rate prefactor times hbar: 5.00 eV
Rate decay constant: 2.00 per angstrom
Coulomb constant e^2: 14.3996 eV angstrom
Image energy at 2.00 angstrom: 1.800 eV
High-I ion: free ionisation energy 16.00 eV
  released energy at 2.00 angstrom: 14.200 eV
  released energy minus 2 phi: 5.200 eV
  channel closes below (point image): 0.514 angstrom
  fraction above vacuum, golden rule: 0.531
  fraction above vacuum, fixed-ion dynamics: 0.527
  yield at this distance: 0.0193 electrons per ion
Low-I ion: free ionisation energy 10.00 eV
  released energy at 2.00 angstrom: 8.200 eV
  released energy minus 2 phi: -0.800 eV
  channel closes below (point image): 3.600 angstrom
  fraction above vacuum, golden rule: 0.000
  fraction above vacuum, fixed-ion dynamics: 0.005
  yield at this distance: 0.0000 electrons per ion
Level width in fixed-ion dynamics: 0.050 eV
Ion survival after one lifetime: 0.382
Fraction from 1 eV beyond edge to cutoff, high-I: 0.0007
Excess 0.5 eV: yield 5.428e-05, cubic law 5.557e-05 electrons per ion
Excess 1.0 eV: yield 3.600e-04, cubic law 3.775e-04 electrons per ion
Constant-speed distance at 10 eV: 2.001 angstrom
Constant-speed distance at 100 eV: 1.425 angstrom
Incoming energy 0 eV, with image attraction:
  most probable distance: 2.541 angstrom
  high-I maximum electron energy there: 5.583 eV
  mean yield, high-I: 0.0234 electrons per ion
  mean yield, low-I: 3.617e-07 electrons per ion
Incoming energy 10 eV, with image attraction:
  most probable distance: 1.969 angstrom
  high-I maximum electron energy there: 5.172 eV
  mean yield, high-I: 0.0201 electrons per ion
  mean yield, low-I: 9.378e-08 electrons per ion
Incoming energy 100 eV, with image attraction:
  most probable distance: 1.421 angstrom
  high-I maximum electron energy there: 4.467 eV
  mean yield, high-I: 0.0153 electrons per ion
  mean yield, low-I: 3.067e-08 electrons per ion
Fermi speed: 0.7173 atomic units
Ion speed for energy gain phi: 0.1010 atomic units
Electron energy gain in collision: 4.499 eV
Ion energy for energy gain phi: 10129 eV
every check passed
```
